# Breakdown Strength and System Size: the Duxbury–Leath Law for Needles: a numerical check

```python
"""Breakdown strength of a diluted square lattice of equal capacitors.

Result under test: with a fraction p of bonds shorted, the longest straight
run of shorts (a needle along the field) in L*L bonds has about
n = 2 ln L / ln(1/p) shorts, its tip voltage is K sqrt(n) times the mean
voltage per bond, K = sqrt(pi (2 sqrt2 - 2)) / 2, and the needle-limited
strength is therefore E = 1 / (K sqrt(n)), in units of
(bond breaking voltage v_c) / (lattice spacing a).

Gamma(r): voltage on a bond caused by unit current driven through another
bond r places away in the same row of the infinite lattice.
"""
import numpy as np
from scipy.linalg import solve_toeplitz
from scipy.constants import c as light_speed

# ---------- infinite lattice: needles and pairs of needles ----------
nodes, weights = np.polynomial.legendre.leggauss(1500)
k_nodes = 0.5 * np.pi * (nodes + 1)
k_weights = 0.5 * np.pi * weights
kernel = np.sqrt((1 - np.cos(k_nodes)) / (3 - np.cos(k_nodes)))
Gamma = np.array([np.sum(k_weights * kernel * np.cos(k_nodes * r))
                  for r in range(820)]) / np.pi


def needle(n):
    """Voltages of the tip bond and of a side bond at the tip, mean field 1."""
    if n == 0:
        return 1.0, 0.0
    current = solve_toeplitz(Gamma[:n], np.ones(n))
    tip = 1 - Gamma[1:n + 1] @ current
    side = (current[-1] - tip) / 2      # current conservation at the end site
    return tip, side


def gap_voltage(m):
    """Voltage on the one intact bond between two needles of m shorts."""
    place = np.r_[0:m, m + 1:2 * m + 1]
    matrix = Gamma[np.abs(place[:, None] - place[None, :])]
    current = np.linalg.solve(matrix, np.ones(2 * m))
    return 1 - Gamma[np.abs(place - m)] @ current


K = np.sqrt(np.pi * (2 * np.sqrt(2) - 2)) / 2
tips = np.array([needle(n)[0] for n in range(61)])
tip200 = needle(200)[0]
tip400, side400 = needle(400)
K_lattice = np.sqrt((tip400**2 - tip200**2) / 200)
assert abs(tips[1] - 4 / np.pi) < 1e-8
assert np.all(np.diff(tips) > 0)
assert abs(K_lattice / K - 1) < 1e-4
assert abs(side400 / tip400 - 1 / np.sqrt(2)) < 5e-3
# Two-needle gap: (m + 1/2)/voltage grows as ln(m)/pi; end effects are O(1/m).
gap_slope = (400.5 / gap_voltage(400) - 200.5 / gap_voltage(200)) \
    / np.log(400.5 / 200.5)
assert abs(gap_slope * np.pi - 1) < 0.03

# ---------- statistics of the longest run ----------
p = 0.1


def exact_no_run(L, n):
    """Probability that L rings of L bonds contain no run of n shorts."""
    transfer = np.zeros((n, n))
    transfer[:, 0] = 1 - p
    for length in range(n - 1):
        transfer[length, length + 1] = p
    return np.trace(np.linalg.matrix_power(transfer, L)) ** L


run_rows = []
for n in (5, 6, 7):
    exact = exact_no_run(1000, n)
    poisson = np.exp(-1000**2 * (1 - p) * p**n)
    assert abs(exact - poisson) < 1e-3
    run_rows.append((n, exact, poisson))


def median_run(log10_L):
    """Largest n for which a run of at least n has probability >= 1/2."""
    log_bonds = 2 * log10_L * np.log(10)
    return int(np.floor((log_bonds + np.log(1 - p) - np.log(np.log(2)))
                        / np.log(1 / p)))


def leading_law(log10_L):
    return 1 / (K * np.sqrt(2 * log10_L * np.log(10) / np.log(1 / p)))


for n_test in (median_run(3),):
    assert exact_no_run(1000, n_test) <= 0.5 < exact_no_run(1000, n_test + 1)
huge_ratio = 1 / needle(median_run(100))[0] / leading_law(100)
assert abs(huge_ratio - 1) < 0.01


# ---------- complete breakdown cascades on a periodic lattice ----------
def bond_response(L):
    """Voltage on every bond per unit current driven through every bond."""
    k = 2 * np.pi * np.fft.fftfreq(L)
    kx, ky = np.meshgrid(k, k, indexing="ij")
    laplacian = 4 - 2 * np.cos(kx) - 2 * np.cos(ky)
    laplacian[0, 0] = 1.0               # numerator vanishes there
    drop = [1 - np.exp(1j * kx), 1 - np.exp(1j * ky)]
    x, y = np.divmod(np.arange(L * L), L)
    dx = (x[:, None] - x[None, :]) % L
    dy = (y[:, None] - y[None, :]) % L
    blocks = [[np.fft.ifft2(drop[a] * drop[b].conj() / laplacian).real[dx, dy]
               for b in (0, 1)] for a in (0, 1)]
    return np.block(blocks)


def cascade(response, shorts):
    """First-failure field and final breakdown field for given shorts.

    Shorts are added one at a time by symmetric elimination. A short that
    closes a loop has zero remaining response; if it still carries a voltage,
    the loop winds round the sample along the field: breakdown is complete.
    """
    size = len(response)
    voltage = np.r_[np.ones(size // 2), np.zeros(size // 2)]
    columns = np.empty((size // 2, size))
    count = 0
    fields = []
    pending = list(shorts)
    while True:
        if pending:
            bond = pending.pop()
        else:
            bond = int(np.argmax(np.abs(voltage)))
            fields.append(1 / abs(voltage[bond]))
        column = response[bond] - columns[:count, bond] @ columns[:count]
        if column[bond] < 1e-9:
            if abs(voltage[bond]) > 1e-6:
                return (fields[0], max(fields)) if fields else (0.0, 0.0)
            continue
        column = column / np.sqrt(column[bond])
        voltage = voltage - column * (voltage[bond] / column[bond])
        columns[count] = column
        count += 1


rng = np.random.default_rng(7)
means, errors = {}, {}
for L, samples in ((8, 200), (16, 100), (32, 40)):
    response = bond_response(L)
    strengths, planted = [], []
    for _ in range(samples):
        shorts = np.flatnonzero(rng.random(2 * L * L) < p)
        strengths.append(cascade(response, shorts)[1])
        if L == 32:
            with_needle = np.union1d(shorts, np.arange(8) * L)
            planted.append(cascade(response, with_needle)[1])
    means[L] = np.mean(strengths)
    errors[L] = np.std(strengths, ddof=1) / np.sqrt(samples)
assert means[8] > means[16] > means[32]
assert means[8] - means[32] > 3 * np.hypot(errors[8], errors[32])
weakening = np.array(strengths) - np.array(planted)
assert weakening.mean() > 3 * weakening.std(ddof=1) / np.sqrt(len(weakening))

# One needle runs away at once; periodic images shift its field by about 1 %.
row = np.arange(32) * 32
single_first, single_final = cascade(response, row[:4])
assert np.isclose(single_first, single_final)
assert abs(single_final * tips[4] - 1) < 0.02
# This 4+4 pair fails first at its gap, stops, and ends at the merged-needle
# field. (A 1+1 pair runs away as soon as its gap fails.)
pair_first, pair_final = cascade(response, np.r_[row[:4], row[5:9]])
merged_final = cascade(response, row[:9])[1]
assert pair_first < 0.9 * pair_final
assert np.isclose(pair_final, merged_final)

# ---------- printed numbers ----------
spacing_nm, breaking_volt = 1.0, 1.0
unit_MV_cm = breaking_volt / (spacing_nm * 1e-7) / 1e6
statvolt_in_volt = light_speed * 1e-6
print(f"shorted fraction p = {p}")
print(f"lattice spacing a = {spacing_nm} nm, v_c = {breaking_volt} V")
print(f"field unit v_c/a = {unit_MV_cm:.3f} MV/cm")
print(f"K from factorization = {K:.6f}")
print(f"K from lattice needles of 200 and 400 = {K_lattice:.6f}")
print(f"side/tip voltage ratio, n=400 = {side400 / tip400:.5f}")
print("n, tip enhancement g(n), K sqrt(n) (dimensionless):")
for n in (0, 1, 2, 4, 6, 8, 9, 12, 20, 60):
    print(f"  {n:3d}  {tips[n]:.4f}  {K * np.sqrt(n):.4f}")
print(f"offset g^2/K^2 - n at n=400 = {tip400**2 / K**2 - 400:.4f}")
print(f"gap enhancement, 4+4 shorts = {gap_voltage(4):.4f}")
print(f"gap-law slope = {gap_slope:.4f}, 1/pi = {1 / np.pi:.4f}")
print("L=1000: n, P(no run >= n) exact, Poisson form:")
for n, exact, poisson in run_rows:
    print(f"  {n}  {exact:.6f}  {poisson:.6f}")
print("L, median longest run, needle strength, leading law (MV/cm):")
for log10_L in (2, 3, 4, 6):
    n = median_run(log10_L)
    print(f"  1e{log10_L}  {n:2d}  {unit_MV_cm / tips[n]:.3f}"
          f"  {unit_MV_cm * leading_law(log10_L):.3f}")
main_field = unit_MV_cm / tips[median_run(6)]
print(f"L=1e6 needle strength = "
      f"{main_field * 1e6 / statvolt_in_volt:.0f} statvolt/cm")
print(f"needle strength/leading law at L=1e100 = {huge_ratio:.4f}")
print("random samples: L, mean strength, std. error (v_c/a), 1/mean^2:")
for L in means:
    print(f"  {L:2d}  {means[L]:.4f}  {errors[L]:.4f}  {means[L]**-2:.3f}")
sim_slope = (means[32]**-2 - means[8]**-2) / np.log(4)
print(f"slope of 1/mean^2 in ln L, L=8 to 32 = {sim_slope:.3f}")
print(f"isolated-needle slope 2K^2/ln(1/p) = "
      f"{2 * K**2 / np.log(1 / p):.3f}")
print(f"L=32 with planted 8-needle, mean = {np.mean(planted):.4f} v_c/a")
print(f"single 4-needle, L=32: first = {single_first:.4f}, "
      f"final = {single_final:.4f} v_c/a")
print(f"4+4 pair, L=32: first = {pair_first:.4f}, "
      f"final = {pair_final:.4f} v_c/a")
print(f"merged 9-needle, L=32: final = {merged_final:.4f} v_c/a")
print("tests ok")
```

Output:

```
shorted fraction p = 0.1
lattice spacing a = 1.0 nm, v_c = 1.0 V
field unit v_c/a = 10.000 MV/cm
K from factorization = 0.806626
K from lattice needles of 200 and 400 = 0.806626
side/tip voltage ratio, n=400 = 0.70485
n, tip enhancement g(n), K sqrt(n) (dimensionless):
    0  1.0000  0.0000
    1  1.2732  0.8066
    2  1.5039  1.1407
    4  1.8859  1.6133
    6  2.2036  1.9758
    8  2.4811  2.2815
    9  2.6089  2.4199
   12  2.9593  2.7942
   20  3.7366  3.6073
   60  6.3235  6.2481
offset g^2/K^2 - n at n=400 = 1.4572
gap enhancement, 4+4 shorts = 3.2712
gap-law slope = 0.3210, 1/pi = 0.3183
L=1000: n, P(no run >= n) exact, Poisson form:
  5  0.000123  0.000123
  6  0.406568  0.406570
  7  0.913931  0.913931
L, median longest run, needle strength, leading law (MV/cm):
  1e2   4  5.303  6.199
  1e3   6  4.538  5.061
  1e4   8  4.030  4.383
  1e6  12  3.379  3.579
L=1e6 needle strength = 11272 statvolt/cm
needle strength/leading law at L=1e100 = 0.9964
random samples: L, mean strength, std. error (v_c/a), 1/mean^2:
   8  0.5797  0.0064  2.975
  16  0.5189  0.0058  3.714
  32  0.4709  0.0068  4.509
slope of 1/mean^2 in ln L, L=8 to 32 = 1.107
isolated-needle slope 2K^2/ln(1/p) = 0.565
L=32 with planted 8-needle, mean = 0.3479 v_c/a
single 4-needle, L=32: first = 0.5257, final = 0.5257 v_c/a
4+4 pair, L=32: first = 0.2992, final = 0.3687 v_c/a
merged 9-needle, L=32: final = 0.3687 v_c/a
tests ok
```
